# Steepest deprotection per logarithmic dose: n/e and its limits: a program that tests the result

```python
"""
Result under test: if acid is proportional to dose D and protected groups
are lost by dM/dt = -k h^n M, the largest |dM/d ln D| is n/e, at M = 1/e.
M: protected fraction after the bake, starting from 1
h: acid concentration / initial photoacid-generator concentration
C: acid yield per dose (cm2/mJ), k: rate constant (1/s), n: catalytic order
The curves M(D) come from numerical integration of the rate equations.
Model parameters are rough typical values for a 248 nm resist.
"""
import numpy as np
from scipy.constants import R as GAS_CONSTANT
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq

ORDER = 1.5
ACID_YIELD = 0.03          # cm2/mJ
RATE = 0.2                 # 1/s
BAKE_TIME = 60.0           # s
BAKE_TEMPERATURE = 383.0   # K
ACTIVATION_ENERGY = 100e3  # J/mol
LOSS_RATE = 0.005          # 1/s
QUENCHER = 0.1             # relative to photoacid generator; neutralises acid completely before deprotection starts
THICKNESS = 500.0          # nm
ABSORPTION = 0.4e-3        # 1/nm, natural-log coefficient
WAVELENGTH = 248.0         # nm
REFRACTIVE_INDEX = 1.75
STANDING_WAVE = 0.2        # relative dose amplitude; good antireflective layer (about 1% reflectivity)
DOSE = np.geomspace(0.3, 60.0, 2001)  # mJ/cm2


def bake(n=ORDER, rate=RATE, loss=0.0, quencher=0.0,
         saturation=False, group_order=1):
    """Integrate acid and protected fraction through the bake (RK4)."""
    x = ACID_YIELD * DOSE
    acid = -np.expm1(-x) if saturation else x
    acid = np.maximum(acid - quencher, 0.0)
    state = np.array([acid, np.ones_like(acid)])

    def derivative(s):
        return np.array([-loss * s[0],
                         -rate * s[0]**n * s[1]**group_order])

    steps = 600
    dt = BAKE_TIME / steps
    for _ in range(steps):
        a = derivative(state)
        b = derivative(state + 0.5 * dt * a)
        c = derivative(state + 0.5 * dt * b)
        d = derivative(state + dt * c)
        state = state + dt * (a + 2*b + 2*c + d) / 6
    return state[1]


def steepest(protected, dose=DOSE, linear=False):
    """Return largest falling slope, M there, and dose there."""
    x = np.log(dose)
    curve = CubicSpline(x, protected)
    slope = -curve(x, 1)
    if linear:
        slope = slope / dose
    i = int(np.argmax(slope))
    assert 0 < i < len(x) - 1
    left, mid, right = slope[i-1:i+2]
    shift = 0.5 * (left - right) / (left - 2*mid + right)
    place = x[i] + shift * (x[1] - x[0])
    height = mid - 0.25 * (left - right) * shift
    return float(height), float(curve(place)), float(np.exp(place))


def close(value, target, tolerance=1e-4):
    return abs(value - target) <= tolerance * abs(target)


print("INPUTS (rough typical values)")
print(f"catalytic order n = {ORDER}")
print(f"acid yield C = {ACID_YIELD} cm2/mJ")
print(f"rate constant k = {RATE} 1/s")
print(f"bake time = {BAKE_TIME:.0f} s, temperature = {BAKE_TEMPERATURE:.0f} K")

print("STEEPEST POINT FROM INTEGRATED KINETICS")
for n in (1.0, 1.5, 2.0, 3.0):
    height, fraction, dose_at = steepest(bake(n=n))
    predicted_dose = (RATE * BAKE_TIME)**(-1/n) / ACID_YIELD
    assert close(height, n / np.e, 1e-5)
    assert close(fraction, np.exp(-1))
    assert close(dose_at, predicted_dose)
    print(f"n={n}: slope {height:.4f} (n/e {n/np.e:.4f}), "
          f"M {fraction:.4f}, dose {dose_at:.3f} mJ/cm2")

ideal = bake()
slope0, fraction0, dose0 = steepest(ideal)
ideal_curve = CubicSpline(np.log(DOSE), ideal)
print("WORKED EXAMPLE")
print(f"k t = {RATE * BAKE_TIME:.1f}")
print(f"D1 = {dose0:.3f} mJ/cm2 = {10*dose0:.2f} J/m2")
print(f"acid fraction h at D1 = {ACID_YIELD*dose0:.4f}")
print(f"steepest |dM/dlnD| = {slope0:.4f}; "
      f"per decade = {slope0*np.log(10):.4f}")
for factor in (0.5, 1.0, 2.0):
    place = np.log(factor * dose0)
    m = float(ideal_curve(place))
    s = -float(ideal_curve(place, 1))
    assert close(s, -ORDER * m * np.log(m))
    print(f"dose {factor*dose0:.3f} mJ/cm2: u={-np.log(m):.4f}, "
          f"M={m:.4f}, |dM/dlnD|={s:.4f}")
change = float(ideal_curve(np.log(1.05 * dose0))) - fraction0
estimate = -ORDER / np.e * np.log(1.05)
assert close(change, estimate, 5e-3)  # remaining error is third order
print(f"5% more dose: change of M = {change:.5f}, "
      f"tangent estimate = {estimate:.5f}")

linear_slope, linear_m, linear_dose = steepest(ideal, linear=True)
assert close(linear_m, np.exp(-(1 - 1/ORDER)))
assert close(linear_dose, dose0 * (1 - 1/ORDER)**(1/ORDER))
print(f"steepest per linear dose: {linear_slope:.4f} cm2/mJ, "
      f"M={linear_m:.4f}, dose {linear_dose:.3f} mJ/cm2")

second_slope, second_m, _ = steepest(bake(group_order=2))
assert close(second_slope, ORDER / 4)
assert close(second_m, 0.5)
print(f"second order in groups: slope {second_slope:.4f}, M={second_m:.4f}")

print("NEGLECTED EFFECTS, SAME RESIST")
print(f"quencher loading = {QUENCHER} of photoacid generator")
slope_changes = {}
for name, quencher, saturation in (
        ("saturation", 0.0, True),
        ("quencher", QUENCHER, False),
        ("saturation+quencher", QUENCHER, True)):
    protected = bake(quencher=quencher, saturation=saturation)
    height, fraction, dose_at = steepest(protected)
    curve = CubicSpline(np.log(DOSE), protected)
    place = brentq(lambda q: float(curve(q)) - np.exp(-1),
                   np.log(DOSE[0]), np.log(DOSE[-1]))
    x = ACID_YIELD * np.exp(place)
    if saturation:
        exponent = x * np.exp(-x) / (1 - np.exp(-x) - quencher)
    else:
        exponent = x / (x - quencher)
    slope_at_1_over_e = -float(curve(place, 1))
    assert close(slope_at_1_over_e, ORDER * exponent / np.e)
    assert (exponent > 1) == (quencher > 0)
    slope_changes[name] = height / slope0 - 1
    print(f"{name}: max slope {height:.4f} ({100*slope_changes[name]:+.1f}%), "
          f"M={fraction:.4f}, dose {dose_at:.3f} mJ/cm2")
    print(f"  at M=1/e: dose {np.exp(place):.3f} mJ/cm2, "
          f"a={exponent:.4f}, slope {slope_at_1_over_e:.4f}")

loss_slope, loss_m, loss_dose = steepest(bake(loss=LOSS_RATE))
effective_time = -np.expm1(-ORDER*LOSS_RATE*BAKE_TIME) / (ORDER*LOSS_RATE)
assert close(loss_slope, ORDER / np.e)
assert close(loss_m, np.exp(-1))
assert close(loss_dose, (RATE*effective_time)**(-1/ORDER) / ACID_YIELD)
print(f"acid loss rate {LOSS_RATE} 1/s: "
      f"acid lost in bake {-100*np.expm1(-LOSS_RATE*BAKE_TIME):.1f}%")
print(f"  effective time {effective_time:.2f} s, slope {loss_slope:.4f}, "
      f"M={loss_m:.4f}, D1 {loss_dose:.3f} mJ/cm2")

rate_ratio = np.exp(ACTIVATION_ENERGY / GAS_CONSTANT *
                    (1/BAKE_TEMPERATURE - 1/(BAKE_TEMPERATURE + 1)))
warm_slope, warm_m, warm_dose = steepest(bake(rate=RATE*rate_ratio))
assert close(warm_slope, ORDER / np.e)
assert close(warm_m, np.exp(-1))
assert close(warm_dose / dose0, rate_ratio**(-1/ORDER))
print(f"activation energy {ACTIVATION_ENERGY/1000:.0f} kJ/mol, +1 K: "
      f"k {100*(rate_ratio-1):+.2f}%")
print(f"  D1 {100*(warm_dose/dose0-1):+.2f}%, slope {warm_slope:.4f}")

depth = (np.arange(500) + 0.5) * THICKNESS / 500
period = WAVELENGTH / (2 * REFRACTIVE_INDEX)
print(f"film {THICKNESS:.0f} nm, absorption {ABSORPTION*1000:.1f} 1/um, "
      f"index {REFRACTIVE_INDEX}")
print(f"standing-wave period {period:.1f} nm, "
      f"dose amplitude {100*STANDING_WAVE:.0f}%")
inner_dose = DOSE[(DOSE > 1.0) & (DOSE < 40.0)]
for name, amplitude in (("absorption only", 0.0),
                        ("absorption+standing wave", STANDING_WAVE)):
    local = np.exp(-ABSORPTION * depth)
    local = local * (1 + amplitude * np.cos(2*np.pi*depth/period))
    places = np.log(inner_dose)[:, None] + np.log(local)[None, :]
    average = ideal_curve(places).mean(axis=1)
    height, fraction, dose_at = steepest(average, inner_dose)
    assert height < slope0
    slope_changes[name] = height / slope0 - 1
    print(f"{name}: depth-mean slope {height:.4f} "
          f"({100*slope_changes[name]:+.2f}%), M={fraction:.4f}, "
          f"dose {dose_at:.3f} mJ/cm2")

single_effects = {key: value for key, value in slope_changes.items()
                  if key != "saturation+quencher"}
largest = max(single_effects, key=lambda key: abs(single_effects[key]))
assert largest == "quencher"
print(f"largest single slope correction: {largest}")
print("success")
```

Output:

```
INPUTS (rough typical values)
catalytic order n = 1.5
acid yield C = 0.03 cm2/mJ
rate constant k = 0.2 1/s
bake time = 60 s, temperature = 383 K
STEEPEST POINT FROM INTEGRATED KINETICS
n=1.0: slope 0.3679 (n/e 0.3679), M 0.3679, dose 2.778 mJ/cm2
n=1.5: slope 0.5518 (n/e 0.5518), M 0.3679, dose 6.360 mJ/cm2
n=2.0: slope 0.7358 (n/e 0.7358), M 0.3679, dose 9.622 mJ/cm2
n=3.0: slope 1.1036 (n/e 1.1036), M 0.3679, dose 14.560 mJ/cm2
WORKED EXAMPLE
k t = 12.0
D1 = 6.360 mJ/cm2 = 63.60 J/m2
acid fraction h at D1 = 0.1908
steepest |dM/dlnD| = 0.5518; per decade = 1.2706
dose 3.180 mJ/cm2: u=0.3536, M=0.7022, |dM/dlnD|=0.3724
dose 6.360 mJ/cm2: u=1.0000, M=0.3679, |dM/dlnD|=0.5518
dose 12.719 mJ/cm2: u=2.8284, M=0.0591, |dM/dlnD|=0.2508
5% more dose: change of M = -0.02690, tangent estimate = -0.02692
steepest per linear dose: 0.1172 cm2/mJ, M=0.7165, dose 3.057 mJ/cm2
second order in groups: slope 0.3750, M=0.5000
NEGLECTED EFFECTS, SAME RESIST
quencher loading = 0.1 of photoacid generator
saturation: max slope 0.4970 (-9.9%), M=0.3970, dose 6.655 mJ/cm2
  at M=1/e: dose 7.056 mJ/cm2, a=0.8979, slope 0.4955
quencher: max slope 0.8689 (+57.5%), M=0.4773, dose 8.534 mJ/cm2
  at M=1/e: dose 9.693 mJ/cm2, a=1.5241, slope 0.8411
saturation+quencher: max slope 0.7498 (+35.9%), M=0.5165, dose 9.356 mJ/cm2
  at M=1/e: dose 11.453 mJ/cm2, a=1.2773, slope 0.7048
acid loss rate 0.005 1/s: acid lost in bake 25.9%
  effective time 48.32 s, slope 0.5518, M=0.3679, D1 7.347 mJ/cm2
activation energy 100 kJ/mol, +1 K: k +8.52%
  D1 -5.31%, slope 0.5518
film 500 nm, absorption 0.4 1/um, index 1.75
standing-wave period 70.9 nm, dose amplitude 20%
absorption only: depth-mean slope 0.5498 (-0.37%), M=0.3693, dose 7.011 mJ/cm2
absorption+standing wave: depth-mean slope 0.5377 (-2.56%), M=0.3775, dose 6.964 mJ/cm2
largest single slope correction: quencher
success
```
